# Grid error of the mean-square displacement of a harmonic crystal: a numerical check

```python
# Grid error of the mean-square displacement <u_x^2> = N^-d sum' hbar/(2 M w) coth(hbar w/2kT).
# Model: M w^2 = eps(th) = sum_i 2 K_i (1 - cos th_i); N points per direction; Gamma grid
# (sh=0, q=0 dropped, delta=1) or half-shifted grid (sh=1, delta=0). G_N = N^-d sum' 1/eps.
# Under test: d=3  u_N - u_inf = kT (c1/N + c3/N^3) - delta hbar^2/(12 M kT N^3) + O(N^-5),
#   c1 = int ds [prod theta(K_i s) - delta - A s^(-d/2)], A = (4 pi)^(-d/2)/sqrt(prod K),
#   c1 = -xi/(4 pi K) (Gamma), -alpha/(4 pi K) (shifted) for equal K (Madelung constants);
#   d=2  G_N = 2A ln N + c;  d=1  G_N = (N^2-1)/(12 N K) or N/(4K);  T=0: power N^(1-d), ln N for d=1.
# kap = force constants in units of K_T; p = power of 1/eps (1: classical, 1/2: T=0).
import numpy as np, itertools, warnings
from scipy.integrate import quad
from scipy.special import i0e, ive, erfc, gamma
from scipy.constants import hbar, k as kB, atomic_mass
warnings.filterwarnings("ignore")
pi = np.pi
Q = lambda f, a, b: quad(f, a, b, epsabs=1e-14, epsrel=1e-12, limit=300)[0]

def angles(N, sh): return 2*pi*(np.arange(N) + 0.5*sh)/N
def eps_grid(kap, N, sh, keep0=False, k2=0.0):
    th = angles(N, sh); e = np.zeros(1)
    for K in kap:
        e = np.add.outer(e, 4*K*np.sin(th/2)**2 + 4*k2*np.sin(th)**2).ravel()
    return e if (sh or keep0) else e[1:]
def G(kap, N, sh=0, p=1.0, k2=0.0):
    return np.sum(eps_grid(kap, N, sh, k2=k2)**(-p))/N**len(kap)
def P(kap, t): return np.prod([i0e(2*K*t) for K in kap])
def G_inf(kap): return Q(lambda t: P(kap, t), 0, 1) + Q(lambda v: P(kap, v**-2)*2/v**3, 0, 1)

nn = np.arange(1, 31); mm = np.arange(-15, 16)
def img(u, sh): return 2*np.sum((-1.0)**(nn*sh)*np.exp(-nn**2/(4*u)))
def img2(u, sh):
    a = nn**2/4
    return 2*np.sum((-1.0)**(nn*sh)*np.exp(-a/u)*((a/u**2 - 0.5/u)**2 + 0.5/u**2 - 2*a/u**3))
def theta(u, sh, der=0):
    lam = 4*pi**2*(mm + 0.5*sh)**2
    return np.sum(lam**der*np.exp(-lam*u))*(-1)**der
def prodm1(kap, s, sh):
    x = 0.0
    for K in kap:
        e = img(K*s, sh); x = x + e + x*e
    return x
def Afac(kap): return (4*pi)**(-len(kap)/2)/np.sqrt(np.prod(kap))
def coef(kap, sh=0, p=1.0, s0=0.1):
    d = len(kap); A = Afac(kap); dl = 1 - sh
    lo = Q(lambda s: s**(p-1-d/2)*A*prodm1(kap, s, sh), 0, s0) - dl*s0**p/p
    hi = Q(lambda s: s**(p-1)*(np.prod([theta(K*s, sh) for K in kap]) - dl), s0, 6)
    tail = A*np.log(s0) if d/2 == p else -A*s0**(p-d/2)/(d/2-p)
    return (lo + hi + tail)/gamma(p)
def coef3(kap, sh=0, s0=0.1):
    A = Afac(kap); tot = 0.0
    for i, K in enumerate(kap):
        o = kap[:i] + kap[i+1:]
        tot += Q(lambda s: K*s/12*A*s**-1.5*(0.75/(K*s)**2*prodm1(o, s, sh)
                 + img2(K*s, sh)*(1 + prodm1(o, s, sh))), 0, s0)
        tot += Q(lambda s: K*s/12*theta(K*s, sh, 2)*np.prod([theta(L*s, sh) for L in o]), s0, 6)
        tot -= A/(16*K)*(2/3)*s0**-1.5
    return tot
def ewald(kap, sh, s0):
    n = np.array(list(itertools.product(range(-12, 13), repeat=3))); K = np.array(kap)
    nz = n[np.any(n != 0, axis=1)]; r = np.sqrt((nz**2/K).sum(1))
    re = np.sum((-1.0)**(sh*nz.sum(1))*erfc(r/(2*np.sqrt(s0)))/(4*pi*r))
    g = 4*pi**2*(((n + 0.5) if sh else nz)**2*K).sum(1)
    return ((re - 2/np.sqrt(s0)*(4*pi)**-1.5)/np.sqrt(K.prod())
            + np.sum(np.exp(-g*s0)/g) - (1 - sh)*s0)

iso, ani = (1.0, 1.0, 1.0), (4.0, 1.0, 1.0)
# aliasing, Poisson and heat-kernel identities
gN = lambda t, N, sh: np.mean(np.exp(-4*t*np.sin(angles(N, sh)/2)**2))
for sh in (0, 1):
    n = np.arange(-20, 21)
    assert abs(gN(7.0, 5, sh) - np.sum((-1.0)**(n*sh)*ive(np.abs(n)*5, 14.0))) < 1e-13
    assert abs(theta(0.2, sh) - (1 + img(0.2, sh))/np.sqrt(0.8*pi)) < 1e-13
    hk = sum(Q(lambda t: np.prod([gN(K*t, 6, sh) for K in ani]) - (1-sh)/216, a, b)
             for a, b in ((0, 2), (2, 60)))
    assert abs(hk - G(ani, 6, sh)) < 1e-10
# three dimensions: Madelung constants, Ewald form, direct grid sums
Gi = G_inf(iso)
assert abs(Gi - np.sqrt(6)/(192*pi**3)*np.prod(gamma(np.array([1, 5, 7, 11])/24))) < 1e-11
xi, alpha = -4*pi*coef(iso, 0), -4*pi*coef(iso, 1)
odd = np.arange(1, 30, 2)
assert abs(alpha - 12*pi*np.sum(np.cosh(pi/2*np.hypot(*np.meshgrid(odd, odd)))**-2.0)) < 1e-10
for kap in (iso, ani):
    g0 = G_inf(kap)
    for sh in (0, 1):
        c = coef(kap, sh)
        assert max(abs(c - ewald(kap, sh, s)) for s in (0.05, 0.15)) < 1e-10
        assert abs(64*(G(kap, 64, sh) - g0)/c - 1) < 2e-3
        R = [N**3*(G(kap, N, sh) - g0 - c/N) for N in (32, 64)]
        assert abs((4*R[1] - R[0])/3 - coef3(kap, sh)) < 1e-4
xi_sph = 4*(3/(4*pi))**(1/3)
assert xi_sph < 0.9*xi
print(f"equal K=1, 3D: G_inf = {Gi:.6f}, xi = {xi:.6f}, alpha = {alpha:.6f}")
print(f"c1 Gamma = {-xi/4/pi:.6f}, c1 shifted = {-alpha/4/pi:.6f}, c3 Gamma = {coef3(iso):.6f}")
print(f"missing-sphere estimate of xi = {xi_sph:.4f}")
for N in (8, 16, 32):
    print(f"N={N}: N(G_N-G_inf) Gamma = {N*(G(iso,N)-Gi):.6f}, shifted = {N*(G(iso,N,1)-Gi):.6f}")
# c1 depends only on the long-wave limit: second neighbours with K1 + 4 K2 = 1
g32, g64 = (G((0.6,)*3, N, k2=0.1) for N in (32, 64)); est2 = -64*(g64 - g32)
assert abs(est2/(-xi/4/pi) - 1) < 5e-3 and abs(g64/G(iso, 64) - 1) > 0.05
print(f"K1=0.6,K2=0.1: G_64 = {g64:.5f} (K=1: {G(iso,64):.5f}), c1 from grids = {est2:.5f}")
def G_coupled(KL, KT, N):
    th = np.stack(np.meshgrid(*[angles(N, 0)]*3, indexing="ij"), -1).reshape(-1, 3)[1:]
    s, e = np.sin(th), 4*np.sin(th/2)**2
    D = (KL - KT)*s[:, :, None]*s[:, None, :]; j = np.arange(3)
    D[:, j, j] = KT*e.sum(1)[:, None] + (KL - KT)*e
    return np.linalg.inv(D)[:, 0, 0].sum()/N**3
estc = -64*(G_coupled(3, 1, 64) - G_coupled(3, 1, 32)); predc = -xi/(4*pi)*(1/3 + 2)/3
assert abs(estc/predc - 1) < 5e-3
print(f"coupled isotropic KL=3,KT=1: c1 from grids = {estc:.5f}, formula = {predc:.5f}")
# two and one dimensions
def b2(k):
    return Q(lambda t: P(k, t), 0, 1) + Q(lambda v: (P(k, v**-2) - Afac(k)*v*v)*2/v**3, 0, 1)
c2 = {}
for k in ((1.0, 1.0), (4.0, 1.0)):
    assert abs(b2(k) - Afac(k)*(np.euler_gamma + np.log(64*k[0]*k[1]/sum(k)))) < 1e-9
    for sh in (0, 1):
        c2[k, sh] = b2(k) + coef(k, sh)
        assert abs(G(k, 512, sh) - 2*Afac(k)*np.log(512) - c2[k, sh]) < 1e-5
print(f"2D K=1: slope = {2*Afac((1,1)):.6f}, b = {b2((1.0,1.0)):.6f}")
print(f"2D K=1: c Gamma = {c2[(1.0,1.0),0]:.6f}, c shifted = {c2[(1.0,1.0),1]:.6f}")
for N in (2, 7, 100):
    assert abs(G((1.0,), N) - (N*N-1)/(12*N)) < 1e-10 and abs(G((1.0,), N, 1) - N/4) < 1e-10
assert abs(coef((1.0,), 0) - 1/12) < 1e-10 and abs(coef((1.0,), 1) - 1/4) < 1e-10
# zero temperature
z3, z2 = coef(iso, 0, 0.5), coef((1.0, 1.0), 0, 0.5)
assert abs((G(iso, 64, p=.5) - G(iso, 32, p=.5))/(-0.75*z3/32**2) - 1) < 5e-3
assert abs((G((1., 1.), 256, p=.5) - G((1., 1.), 128, p=.5))/(-z2/256) - 1) < 1e-3
z1 = (G((1.,), 2000, p=.5) - G((1.,), 1000, p=.5))/np.log(2)
assert abs(z1 - 1/pi) < 1e-6
print(f"T=0, K=1: 3D {z3:.6f}/N^2, 2D {z2:.6f}/N, 1D slope {z1:.6f} ln N")

# worked example
a, M, KL, KT, T = 300e-12, 50*atomic_mass, 40.0, 10.0, 300.0
pm2 = 1e24; kap = (KL/KT, 1.0, 1.0)
mode = lambda w, T: hbar/(2*M*w)/np.tanh(hbar*w/(2*kB*T))
def msd(T, N, sh=0): return np.sum(mode(np.sqrt(KT*eps_grid(kap, N, sh)/M), T))/N**3
r0 = lambda T: hbar**2/(12*M*kB*T)
def rem(T, N):
    w = np.sqrt(KT*eps_grid(kap, N, 0)/M)
    return (np.sum(mode(w, T) - kB*T/(M*w*w)) + r0(T))/N**3
w, w1, n = 3e13, 2*pi*kB*T/hbar, np.arange(1, 20001.0)
mats = kB*T/M*(1/w**2 + 2*np.sum(1/(w*w + (w1*n)**2)) + 2/(w1**2*20000.5))
assert abs(mats/mode(w, T) - 1) < 1e-9
L = 5; idx = lambda v: (v[0] % L*L + v[1] % L)*L + v[2] % L
Phi = np.zeros((3*L**3, 3*L**3))
for v in itertools.product(range(L), repeat=3):
    for d in range(3):
        u = list(v); u[d] += 1
        for pol in range(3):
            i, j, K = 3*idx(v) + pol, 3*idx(u) + pol, (KL if pol == d else KT)
            Phi[i, i] += K; Phi[j, j] += K; Phi[i, j] -= K; Phi[j, i] -= K
lam, vec = np.linalg.eigh(Phi)
assert abs(lam[2]) < 1e-9 and lam[3] > 1
ud = np.sum(vec[0, 3:]**2*mode(np.sqrt(lam[3:]/M), T))
assert abs(ud/msd(T, L) - 1) < 1e-10
g0, c1, c1s, c3 = G_inf(kap)/KT, coef(kap)/KT, coef(kap, 1)/KT, coef3(kap)/KT
uinf = lambda T: kB*T*g0 + rem(T, 80)
law = lambda T, N: kB*T*(c1/N + c3/N**3) - r0(T)/N**3
NT = lambda T: hbar*np.sqrt(KL/M)/(2*pi*kB*T)
U = uinf(T)
print(f"a = {a*1e12:.0f} pm, M = 50 u = {M:.5e} kg, KL = {KL:.0f} N/m, KT = {KT:.0f} N/m")
print(f"T = {T:.0f} K, kT = {kB*T:.5e} J, N_T = {NT(T):.4f}")
print(f"v_L = {a*np.sqrt(KL/M):.0f} m/s, v_T = {a*np.sqrt(KT/M):.0f} m/s")
print(f"5^3 supercell: diagonalization {ud*pm2:.5f} pm^2, grid {msd(T,L)*pm2:.5f} pm^2")
print(f"G_inf = {g0:.6e} m/N, c1 = {c1:.6e} m/N")
print(f"c3 = {c3:.5e} m/N, c1 shifted = {c1s:.6e} m/N")
print(f"classical kT G_inf = {kB*T*g0*pm2:.4f} pm^2, quantum part = {rem(T,80)*pm2:.4f} pm^2")
print(f"u_inf = {U*pm2:.4f} pm^2 = {U*1e20:.6f} A^2, B = {8*pi**2*U*1e20:.5f} A^2")
print(f"kT c1 = {kB*T*c1*pm2:.4f} pm^2, kT c3 = {kB*T*c3*pm2:.4f} pm^2, r(0) = {r0(T)*pm2:.4f} pm^2")
print(f"kT c1 shifted = {kB*T*c1s*pm2:.4f} pm^2")
for N in (4, 8, 16, 32):
    x = msd(T, N)
    print(f"N={N}: raw {x*pm2:.4f} pm^2 ({100*(x/U-1):.2f} %), minus 1/N term "
          f"{(x-kB*T*c1/N)*pm2:.4f}, minus full law {(x-law(T,N))*pm2:.5f} pm^2")
    print(f"N={N}: shifted raw {msd(T,N,1)*pm2:.4f} pm^2 ({100*(msd(T,N,1)/U-1):.2f} %)")
assert abs((msd(T, 32) - U)/law(T, 32) - 1) < 1e-4
assert abs((msd(T, 32, 1) - U)/(kB*T*(c1s/32 + coef3(kap, 1)/KT/32**3)) - 1) < 1e-4
N1 = int(np.ceil(-kB*T*c1/(0.01*U))); e1 = 1 - msd(T, N1)/U
assert abs(e1 - 0.01) < 3e-4
print(f"N for 1 % = {N1}, points = {N1**3}, actual error = {100*e1:.3f} %")
Tl = 10.0; Ul = uinf(Tl)
assert abs((msd(Tl, 32) - Ul)/law(Tl, 32) - 1) < 1e-3
assert r0(Tl)/32**3 > 0.02*abs(law(Tl, 32))
mu = np.log(16*(rem(Tl, 16) - rem(Tl, 80))/(24*(rem(Tl, 24) - rem(Tl, 80))))/8
muf = 2*np.arcsinh(0.5/NT(Tl))
assert abs(mu/muf - 1) < 0.05
print(f"T = {Tl:.0f} K: N_T = {NT(Tl):.4f}, u_inf = {Ul*pm2:.4f} pm^2, r(0) = {r0(Tl)*pm2:.3f} pm^2")
print(f"10 K: kT c1 = {kB*Tl*c1*pm2:.4f} pm^2, mu from grids = {mu:.4f}, formula = {muf:.4f}")
for N in (4, 8, 16, 32):
    er = msd(Tl, N) - Ul
    print(f"10 K, N={N}: error {er*pm2:.5f} pm^2, /(kT c1/N) = {er/(kB*Tl*c1/N):.4f}, "
          f"/law = {er/law(Tl,N):.4f}")
k2d = (KL/KT, 1.0); f = kB*T/KT*pm2
print(f"sheet 300 K classical: slope {f*2*Afac(k2d):.4f} pm^2, c {f*c2[k2d,0]:.4f} pm^2")
print(f"sheet: rise per decade of N = {f*2*Afac(k2d)*np.log(10):.3f} pm^2")
print(f"chain (KL) 300 K classical: slope kT/(12 KL) = {kB*T/(12*KL)*pm2:.4f} pm^2")
for N in (10, 100, 1000):
    print(f"N={N}: sheet {f*G(k2d,N):.3f} (law {f*(2*Afac(k2d)*np.log(N)+c2[k2d,0]):.3f}) pm^2, "
          f"chain {f*G((KL/KT,),N):.2f} pm^2")
print("no test failed")
```

It prints:

```
equal K=1, 3D: G_inf = 0.252731, xi = 2.837297, alpha = 1.747565
c1 Gamma = -0.225785, c1 shifted = -0.139067, c3 Gamma = 0.042900
missing-sphere estimate of xi = 2.4814
N=8: N(G_N-G_inf) Gamma = -0.225003, shifted = -0.140996
N=16: N(G_N-G_inf) Gamma = -0.225611, shifted = -0.139533
N=32: N(G_N-G_inf) Gamma = -0.225743, shifted = -0.139183
K1=0.6,K2=0.1: G_64 = 0.31799 (K=1: 0.24920), c1 from grids = -0.22562
coupled isotropic KL=3,KT=1: c1 from grids = -0.17542, formula = -0.17561
2D K=1: slope = 0.159155, b = 0.321728
2D K=1: c Gamma = 0.048766, c shifted = 0.159083
T=0, K=1: 3D -0.451570/N^2, 2D -0.620746/N, 1D slope 0.318310 ln N
a = 300 pm, M = 50 u = 8.30270e-26 kg, KL = 40 N/m, KT = 10 N/m
T = 300 K, kT = 4.14195e-21 J, N_T = 0.0889
v_L = 6585 m/s, v_T = 3292 m/s
5^3 supercell: diagonalization 55.13580 pm^2, grid 55.13580 pm^2
G_inf = 1.482870e-02 m/N, c1 = -1.167095e-02 m/N
c3 = 1.62221e-02 m/N, c1 shifted = -1.114109e-02 m/N
classical kT G_inf = 61.4197 pm^2, quantum part = 2.6540 pm^2
u_inf = 64.0737 pm^2 = 0.006407 A^2, B = 0.50591 A^2
kT c1 = -48.3405 pm^2, kT c3 = 67.1910 pm^2, r(0) = 2.6949 pm^2
kT c1 shifted = -46.1458 pm^2
N=4: raw 53.3915 pm^2 (-16.67 %), minus 1/N term 65.4766, minus full law 64.46888 pm^2
N=4: shifted raw 51.2377 pm^2 (-20.03 %)
N=8: raw 58.1850 pm^2 (-9.19 %), minus 1/N term 64.2275, minus full law 64.10154 pm^2
N=8: shifted raw 58.1538 pm^2 (-9.24 %)
N=16: raw 61.0688 pm^2 (-4.69 %), minus 1/N term 64.0901, minus full law 64.07435 pm^2
N=16: shifted raw 61.1732 pm^2 (-4.53 %)
N=32: raw 62.5650 pm^2 (-2.35 %), minus 1/N term 64.0757, minus full law 64.07370 pm^2
N=32: shifted raw 62.6296 pm^2 (-2.25 %)
N for 1 % = 76, points = 438976, actual error = 0.992 %
T = 10 K: N_T = 2.6683, u_inf = 19.7186 pm^2, r(0) = 80.848 pm^2
10 K: kT c1 = -1.6113 pm^2, mu from grids = 0.3752, formula = 0.3726
10 K, N=4: error -0.96085 pm^2, /(kT c1/N) = 2.3852, /law = 0.5891
10 K, N=8: error -0.31769 pm^2, /(kT c1/N) = 1.5773, /law = 0.8950
10 K, N=16: error -0.11914 pm^2, /(kT c1/N) = 1.1830, /law = 0.9937
10 K, N=32: error -0.05275 pm^2, /(kT c1/N) = 1.0476, /law = 1.0000
sheet 300 K classical: slope 32.9606 pm^2, c 12.1334 pm^2
sheet: rise per decade of N = 75.895 pm^2
chain (KL) 300 K classical: slope kT/(12 KL) = 8.6291 pm^2
N=10: sheet 88.202 (law 88.028) pm^2, chain 85.43 pm^2
N=100: sheet 163.924 (law 163.922) pm^2, chain 862.82 pm^2
N=1000: sheet 239.817 (law 239.817) pm^2, chain 8629.05 pm^2
no test failed
```
